# Mean-square height difference of a stationary rough surface: verification in Python

```python
# Result under test: for a surface whose mean, variance w^2 and covariance
# w^2 C(r) do not depend on position, the mean-square height difference is
#     G(r) = <[h(x+r)-h(x)]^2> = 2 w^2 [1-C(r)].
# h: height; r: lateral separation; C: normalised correlation, C(0)=1;
# xi: correlation length; alpha: roughness exponent.
# Example correlation: C(r)=exp(-(r/xi)^(2 alpha)). Lengths are in nm.
# Discrete chain and growth tests use atomic layers as the height unit.
import numpy as np
from scipy.integrate import quad
from scipy.special import i0e
from scipy.stats import binom

rng = np.random.default_rng(2718)


def close(value, expected, relative):
    assert abs(value - expected) <= relative * abs(expected), (value, expected)


# --- Discrete non-Gaussian chain: N two-state units, one flips per step ---
N = 12
levels = np.arange(N + 1)
P = np.zeros((N + 1, N + 1))
for k in levels:
    if k > 0:
        P[k, k - 1] = k / N
    if k < N:
        P[k, k + 1] = (N - k) / N
square_difference = (levels[:, None] - levels[None, :])**2
stationary = binom.pmf(levels, N, 0.5)
decay = 1 - 2 / N
for lag in (1, 2, 5, 9):
    joint = stationary[:, None] * np.linalg.matrix_power(P, lag)
    direct = np.sum(joint * square_difference)
    close(direct, 2 * (N / 4) * (1 - decay**lag), 1e-11)

# Same chain started at its top level: mean and variance now vary.
start, lag = 3, 5
p_start = np.linalg.matrix_power(P, start)[N]
joint = p_start[:, None] * np.linalg.matrix_power(P, lag)
G_nonstationary = np.sum(joint * square_difference)


def chain_moments(n):
    mean = (N / 2) * decay**n
    second = N / 4 + ((N / 2)**2 - N / 4) * (1 - 4 / N)**n
    return mean, second - mean**2


m1, v1 = chain_moments(start)
m2, v2 = chain_moments(start + lag)
G_general = (m2 - m1)**2 + v1 + v2 - 2 * decay**lag * v1
close(G_nonstationary, G_general, 1e-11)
G_stationary = 2 * (N / 4) * (1 - decay**lag)
assert abs(G_nonstationary / G_stationary - 1) > 0.2

# --- Growing film on a ring: Poisson deposition and linear smoothing ---
M, runs, smoothing, deposit = 32, 10000, 0.2, 0.5
q = 2 * np.pi * np.arange(M) / M
factor = 1 - 2 * smoothing * (1 - np.cos(q))
film = np.zeros((runs, M))
growth_rows = []
for cycle in range(1, 41):
    film = (film + smoothing * (np.roll(film, 1, axis=1)
            + np.roll(film, -1, axis=1) - 2 * film)
            + rng.poisson(deposit, film.shape))
    if cycle in (10, 40):
        powers = factor[None, :]**(2 * np.arange(cycle)[:, None])
        S = deposit * powers.sum(axis=0)
        w2_full = S.mean()
        w2_inner = S[1:].sum() / M
        close(np.mean((film - deposit * cycle)**2), w2_full, 0.05)
        inner = film - film.mean(axis=1, keepdims=True)
        close(np.mean(inner**2), w2_inner, 0.03)
        for r in (1, 5, 12):
            C_full = np.mean(S * np.cos(q * r)) / w2_full
            C_inner = np.sum(S[1:] * np.cos(q[1:] * r)) / (M * w2_inner)
            measured = np.mean((np.roll(film, -r, axis=1) - film)**2)
            close(measured, 2 * w2_full * (1 - C_full), 0.03)
            close(measured, 2 * w2_inner * (1 - C_inner), 0.03)
            if r == 5:
                growth_rows.append((cycle, w2_full, w2_inner, measured,
                                    2 * w2_full * (1 - C_full)))

# --- Example surface ---
w, xi, alpha = 0.8, 15.0, 0.75
pixel, size, surfaces = 2.0, 256, 160
lattice_constant = 0.39
layer = lattice_constant / np.sqrt(3)
noise_rms, tilt_degrees, footprint = 0.05, 0.2, 2.0
tilt = np.tan(np.radians(tilt_degrees))


def C(r):
    return np.exp(-(np.asarray(r) / xi)**(2 * alpha))


def G(r):
    return 2 * w**2 * (1 - C(r))


# Cosine surface with uniformly random phase: correlation does not decay.
period = 60.0
phase = 2 * np.pi * np.arange(720) / 720
for r in (7.0, 20.0, 30.0):
    h0 = np.sqrt(2) * w * np.cos(phase)
    h1 = np.sqrt(2) * w * np.cos(phase + 2 * np.pi * r / period)
    G_cosine = np.mean((h1 - h0)**2)
    close(G_cosine, 2 * w**2 * (1 - np.cos(2 * np.pi * r / period)), 1e-11)
cosine_ratio = G_cosine / w**2
close(cosine_ratio, 4, 1e-11)


def pair_average_C(n):
    k = np.arange(-(n - 1), n)
    weight = (n - np.abs(k)) / n**2
    distance = pixel * np.hypot(k[:, None], k[None, :])
    return weight @ C(distance) @ weight


def smoothed_covariance(r):
    s2 = 2 * footprint**2

    def integrand(rho):
        return (rho / s2 * np.exp(-(rho - r)**2 / (2 * s2))
                * i0e(rho * r / s2) * C(rho))
    return w**2 * quad(integrand, 0, r + 12 * np.sqrt(s2), limit=200)[0]


def smoothed_G(r):
    return 2 * (smoothed_covariance(0.0) - smoothed_covariance(r))


# Random periodic surfaces; the box is much larger than xi.
index = np.arange(size)
wrapped = pixel * np.minimum(index, size - index)
covariance = w**2 * C(np.hypot(wrapped[:, None], wrapped[None, :]))
spectrum = np.fft.fft2(covariance).real
assert spectrum.min() > -1e-9 * spectrum.max()
amplitude = np.sqrt(np.maximum(spectrum, 0))
wave = 2 * np.pi * np.fft.fftfreq(size, pixel)
probe = np.exp(-footprint**2 * (wave[:, None]**2 + wave[None, :]**2) / 2)
lags = (2, 6, 16, 40, 100)
sampled = np.zeros(len(lags))
probe_sampled = np.zeros(2)
window_s2 = noise_added = layer_added = tilt_added = 0.0
plane = tilt * pixel * index[:, None]


def mean_square_difference(field, separation):
    shift = int(separation / pixel)
    return np.mean((np.roll(field, -shift, axis=0) - field)**2)


for _ in range(surfaces):
    modes = np.fft.fft2(rng.standard_normal((size, size))) * amplitude
    h = np.fft.ifft2(modes).real
    averaged = np.fft.ifft2(modes * probe).real
    values = np.array([mean_square_difference(h, r) for r in lags])
    sampled += values / surfaces
    probe_sampled += np.array([mean_square_difference(averaged, r)
                               for r in lags[:2]]) / surfaces
    windows = h[:250, :250].reshape(5, 50, 5, 50)
    window_s2 += windows.var(axis=(1, 3)).mean() / surfaces
    noisy = h + noise_rms * rng.standard_normal(h.shape)
    noise_added += (mean_square_difference(noisy, 6) - values[1]) / surfaces
    stepped = layer * np.round(h / layer)
    layer_added += (mean_square_difference(stepped, 6) - values[1]) / surfaces
    tilted = h + plane
    tilt_added += (np.mean((tilted[50:] - tilted[:-50])**2)
                   - np.mean((h[50:] - h[:-50])**2)) / surfaces

# Tolerances below allow for the finite number of random surfaces.
for r, value in zip(lags, sampled):
    close(value, G(r), 0.025)
C_100, C_500 = pair_average_C(50), pair_average_C(250)
close(window_s2, w**2 * (1 - C_100), 0.025)
close(noise_added, 2 * noise_rms**2, 0.05)
close(layer_added, layer**2 / 6, 0.05)
close(tilt_added, (tilt * 100)**2, 0.08)
for r, value in zip(lags[:2], probe_sampled):
    close(value, smoothed_G(r), 0.05)
short_law = 2 * w**2 * (2 / xi)**(2 * alpha)
close(G(0.02), 2 * w**2 * (0.02 / xi)**(2 * alpha), 1e-3)

print(f"Chain, stationary G(5): {G_stationary:.4f} layer^2")
print(f"Chain, non-stationary G: {G_nonstationary:.4f} layer^2")
print(f"Chain, general formula: {G_general:.4f} layer^2")
print(f"Growth: {M} sites, {runs} runs, smoothing {smoothing}")
print(f"Growth: mean deposit {deposit} layer/cycle")
for cycle, full, inner, measured, predicted in growth_rows:
    print(f"Cycle {cycle}: w2 with mean mode {full:.4f} layer^2")
    print(f"Cycle {cycle}: w2 without mean mode {inner:.4f} layer^2")
    print(f"Cycle {cycle}: G(5) sim {measured:.4f}, "
          f"formula {predicted:.4f} layer^2")
print(f"Cosine: period {period:.0f} nm, G(30 nm)/w2 = {cosine_ratio:.4f}")
print(f"Example: w={w} nm, xi={xi} nm, alpha={alpha}")
print(f"Random surfaces: {surfaces}, side {size*pixel:.0f} nm, "
      f"pixel {pixel:.0f} nm")
for r, value in zip(lags, sampled):
    print(f"r={r} nm: C={C(r):.5f}, G={G(r):.5f} nm^2")
    print(f"  sampled G={value:.5f} nm^2, rms={np.sqrt(G(r)):.4f} nm")
print(f"rms difference at 6 nm: {10*np.sqrt(G(6)):.3f} angstrom")
print(f"G at r=xi: {G(xi):.5f} nm^2")
print(f"Plateau 2w2: {2*w**2:.4f} nm^2")
print(f"Plateau rms difference: {np.sqrt(2)*w:.4f} nm")
print(f"Short-distance law at 2 nm: {short_law:.5f} nm^2")
print(f"rms slope over 2 nm: {np.sqrt(G(2))/2:.4f}")
print(f"100 nm image: pair-average C={C_100:.5f}")
print(f"  s2 formula {w**2*(1-C_100):.5f}, sampled {window_s2:.5f} nm^2")
print(f"500 nm image: pair-average C={C_500:.5f}")
print(f"Noise rms {noise_rms} nm adds {2*noise_rms**2:.5f} nm^2")
print(f"  sampled noise addition {noise_added:.5f} nm^2")
print(f"Pt lattice constant (rough): {lattice_constant} nm")
print(f"Pt (111) layer height: {layer:.4f} nm")
print(f"Layers add {layer**2/6:.5f}, sampled {layer_added:.5f} nm^2")
print(f"Tilt {tilt_degrees} deg at 100 nm adds {(100*tilt)**2:.5f} nm^2")
print(f"  sampled tilt addition {tilt_added:.5f} nm^2")
print(f"Probe footprint standard deviation: {footprint} nm")
for r, value in zip(lags[:2], probe_sampled):
    print(f"Probe G({r} nm): {smoothed_G(r):.5f}, "
          f"sampled {value:.5f} nm^2")
print("tests ok")
```

Output:

```
Chain, stationary G(5): 3.5887 layer^2
Chain, non-stationary G: 6.7952 layer^2
Chain, general formula: 6.7952 layer^2
Growth: 32 sites, 10000 runs, smoothing 0.2
Growth: mean deposit 0.5 layer/cycle
Cycle 10: w2 with mean mode 1.5407 layer^2
Cycle 10: w2 without mean mode 1.3845 layer^2
Cycle 10: G(5) sim 2.9928, formula 2.9867 layer^2
Cycle 40: w2 with mean mode 2.9669 layer^2
Cycle 40: w2 without mean mode 2.3419 layer^2
Cycle 40: G(5) sim 4.4906, formula 4.4927 layer^2
Cosine: period 60 nm, G(30 nm)/w2 = 4.0000
Example: w=0.8 nm, xi=15.0 nm, alpha=0.75
Random surfaces: 160, side 512 nm, pixel 2 nm
r=2 nm: C=0.95248, G=0.06083 nm^2
  sampled G=0.06093 nm^2, rms=0.2466 nm
r=6 nm: C=0.77648, G=0.28610 nm^2
  sampled G=0.28695 nm^2, rms=0.5349 nm
r=16 nm: C=0.33232, G=0.85463 nm^2
  sampled G=0.85750 nm^2, rms=0.9245 nm
r=40 nm: C=0.01285, G=1.26356 nm^2
  sampled G=1.26926 nm^2, rms=1.1241 nm
r=100 nm: C=0.00000, G=1.28000 nm^2
  sampled G=1.28249 nm^2, rms=1.1314 nm
rms difference at 6 nm: 5.349 angstrom
G at r=xi: 0.80911 nm^2
Plateau 2w2: 1.2800 nm^2
Plateau rms difference: 1.1314 nm
Short-distance law at 2 nm: 0.06232 nm^2
rms slope over 2 nm: 0.1233
100 nm image: pair-average C=0.06721
  s2 formula 0.59698, sampled 0.60090 nm^2
500 nm image: pair-average C=0.00322
Noise rms 0.05 nm adds 0.00500 nm^2
  sampled noise addition 0.00502 nm^2
Pt lattice constant (rough): 0.39 nm
Pt (111) layer height: 0.2252 nm
Layers add 0.00845, sampled 0.00847 nm^2
Tilt 0.2 deg at 100 nm adds 0.12185 nm^2
  sampled tilt addition 0.12181 nm^2
Probe footprint standard deviation: 2.0 nm
Probe G(2 nm): 0.02445, sampled 0.02463 nm^2
Probe G(6 nm): 0.18672, sampled 0.18778 nm^2
tests ok
```
